# Minimum Time to Sublime Thin Ice from a Patterned Wafer: a program that tests the result

```python
"""Minimum time to sublime an ice layer into vacuum (Hertz-Knudsen bound).

Result under test:
    t_min = (rho*H/p_s) * sqrt(2*pi*k*T/m)
H: ice thickness, rho: ice density, p_s: saturation pressure over ice,
T: ice temperature, m: mass of a water molecule, k: Boltzmann constant.
The sublimation coefficient is one and no vapour returns.
The program also sizes cooling, vapour collisions, escape from narrow gaps,
surface curvature and finite pumping. SI units inside, practical units printed.
Material and equipment data are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad, solve_ivp
from scipy.optimize import fsolve

k = const.k
molar_mass = 18.015e-3
m = molar_mass / const.N_A
T = const.zero_Celsius - 40.0
H = 200e-9
rho = 920.0
latent = 2.84e6
T_triple, p_triple = 273.16, 611.7


def saturation_pressure(temp):
    return p_triple * np.exp(-latent * m / k * (1 / temp - 1 / T_triple))


def number_flux(temp):
    return saturation_pressure(temp) / np.sqrt(2 * np.pi * m * k * temp)


def minimum_time(temp):
    return rho * H / saturation_pressure(temp) * np.sqrt(2 * np.pi * k * temp / m)


p_s = saturation_pressure(T)
J = number_flux(T)
speed = m * J / rho
t_min = minimum_time(T)

# Saturation pressure from the full slope equation, flux from a velocity average.
heat_capacity_change = 1860.0 - 1960.0  # vapour minus ice, J/(kg K), rough


def pressure_slope(temp, p):
    heat = latent + heat_capacity_change * (temp - T_triple)
    return heat / (temp * (k * temp / (m * p) - 1 / rho))


p_full = solve_ivp(pressure_slope, (T_triple, T), [p_triple],
                   rtol=1e-9, atol=1e-9).y[0, -1]
reduced_flux = dblquad(
    lambda angle, s: 4 / np.sqrt(np.pi) * s**3 * np.exp(-s*s)
    * np.cos(angle) * np.sin(angle) / 2, 0, 10, 0, np.pi / 2)[0]
flux_average = p_s / (k * T) * np.sqrt(2 * k * T / m) * reduced_flux
assert abs(flux_average / J - 1) < 1e-6
# One percent allows for the constant latent heat in the closed formula.
assert abs(p_full / p_s - 1) < 0.01
t_independent = (rho * H / m) / (flux_average * p_full / p_s)
assert abs(t_independent / t_min - 1) < 0.01

sensitivity = latent * m / (k * T**2) - 1 / (2 * T)
finite_difference = np.log(number_flux(T + 0.01) / number_flux(T - 0.01)) / 0.02
assert abs(finite_difference / sensitivity - 1) < 1e-5

# Cooling of the silicon wafer, insulated on its back.
d_si, rho_si, c_si, K_si = 775e-6, 2330.0, 640.0, 190.0
heat_flux = m * J * latent
ice_heat = rho * H * latent
wafer_capacity = rho_si * c_si * d_si
mean_drop = ice_heat / (2 * wafer_capacity) + heat_flux * d_si / (3 * K_si)
delay_estimate = sensitivity * mean_drop
cells = 40
dz = d_si / cells


def cooling_rates(time, state):
    temp = state[:-1]
    conduction = K_si * np.diff(temp) / dz
    emitted = number_flux(temp[0])
    net_heat = np.zeros(cells)
    net_heat[:-1] += conduction
    net_heat[1:] -= conduction
    net_heat[0] -= m * latent * emitted
    return np.append(net_heat / (rho_si * c_si * dz), -m * emitted / (rho * H))


def ice_gone(time, state):
    return state[-1]


ice_gone.terminal = True
cooling = solve_ivp(cooling_rates, (0, 3 * t_min), np.append(np.full(cells, T), 1.0),
                    method="BDF", events=ice_gone, rtol=1e-8, atol=1e-9)
t_cooling = cooling.t_events[0][0]
final_drop = T - cooling.y_events[0][0][0]
delay_cooling = t_cooling / t_min - 1
# Ten percent of the small delay allows for second-order feedback.
assert abs(delay_estimate / delay_cooling - 1) < 0.10
ice_drop = heat_flux * H / 2.6  # rough ice conductivity, W/(m K)
radiation = const.sigma * (293.15**4 - T**4)


# Net flux fraction for sonic outflow; units m = k = T_surface = n_surface = 1.
def sonic_flux_fraction(rotations):
    gamma = (5 + rotations) / (3 + rotations)
    emitted = 1 / np.sqrt(2 * np.pi)

    def balance(unknown):
        density, temp, back = unknown
        u = np.sqrt(gamma * temp)

        def moment(weight):
            return quad(lambda v: weight(v) * np.exp(-(v-u)**2 / (2*temp))
                        / np.sqrt(2*np.pi*temp), -12, 0)[0]

        internal = rotations * temp / 2
        mass = emitted + back * moment(lambda v: v) - density * u
        momentum = 0.5 + back * moment(lambda v: v*v) - density * (u*u + temp)
        energy = (emitted * (2 + rotations / 2)
                  + back * moment(lambda v: v * (v*v/2 + temp + internal))
                  - density * u * (u*u/2 + 2.5*temp + internal))
        return [mass, momentum, energy]

    solution, info, status, message = fsolve(balance, [0.31, 0.67, 1.9],
                                             full_output=True)
    assert status == 1 and np.max(np.abs(balance(solution))) < 1e-8
    density, temp, back = solution
    assert density > 0 and temp > 0 and back > 0
    return density * np.sqrt(gamma * temp) / emitted


fraction_mono = sonic_flux_fraction(0)
fraction_water = sonic_flux_fraction(3)


# Hard-sphere particles between an emitting wall and an absorbing exit.
# Length unit: mean free path at saturation.
def simulated_flux_fraction():
    rng = np.random.default_rng(4)
    length, width, step, per_length = 40.0, 0.5, 0.1, 300
    bins = int(length / width)
    x, v = np.empty(0), np.empty((0, 3))
    emitted_total = returned_total = 0
    for number in range(7000):
        x = x + step * v[:, 0]
        returned = np.count_nonzero(x < 0)
        keep = (x >= 0) & (x < length)
        x, v = x[keep], v[keep]
        new = rng.poisson(per_length * step / np.sqrt(2 * np.pi))
        v_new = rng.normal(size=(new, 3))
        v_new[:, 0] = np.sqrt(-2 * np.log(1 - rng.random(new)))
        x = np.append(x, v_new[:, 0] * step * rng.random(new))
        v = np.vstack((v, v_new))
        if number >= 2000:
            emitted_total += new
            returned_total += returned
        cell = np.minimum((x / width).astype(int), bins - 1)
        order = np.argsort(cell + rng.random(len(x)))
        x, v, cell = x[order], v[order], cell[order]
        count = np.bincount(cell, minlength=bins)
        start = np.cumsum(count) - count
        rank = np.arange(len(x)) - start[cell]
        first = np.flatnonzero((rank % 2 == 0) & (rank + 1 < count[cell]))
        relative = np.linalg.norm(v[first] - v[first + 1], axis=1)
        occupied = count[cell[first]]
        partners = occupied - 1 + occupied % 2
        chance = partners * relative * step / (np.sqrt(2) * per_length * width)
        hit = rng.random(len(first)) < chance
        a, g = first[hit], relative[hit]
        centre = (v[a] + v[a + 1]) / 2
        direction = rng.normal(size=(len(a), 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        v[a] = centre + direction * g[:, None] / 2
        v[a + 1] = centre - direction * g[:, None] / 2
    return 1 - returned_total / emitted_total


fraction_simulated = simulated_flux_fraction()
# The tolerance covers the moment closure, finite length and sampling noise.
assert abs(fraction_simulated - fraction_mono) < 0.04
diameter = 0.46e-9  # rough collision diameter
free_path = k * T / (np.sqrt(2) * np.pi * diameter**2 * p_s)


# Escape from a long slot with diffuse, non-absorbing walls; width is one.
def slot_escape(depth):
    nodes, weights = np.polynomial.legendre.leggauss(70)
    z, weights = depth * (nodes + 1) / 2, depth * weights / 2
    kernel = 0.5 / (1 + (z[:, None] - z[None, :])**2)**1.5
    to_mouth = 0.5 * (1 - (depth-z) / np.sqrt((depth-z)**2 + 1))
    escape = np.linalg.solve(np.eye(len(z)) - kernel * weights, to_mouth)
    from_bottom = 1 - z / np.sqrt(z*z + 1)
    return np.sqrt(1 + depth**2) - depth + np.sum(weights * from_bottom * escape)


def traced_escape(depth, particles=200000):
    rng = np.random.default_rng(8)
    axial = np.sqrt(-2 * np.log(1 - rng.random(particles)))
    across = np.abs(rng.normal(size=particles))
    z = axial * rng.random(particles) / across
    escaped = 0
    while len(z):
        escaped += np.count_nonzero(z >= depth)
        z = z[(z > 0) & (z < depth)]
        normal = np.sqrt(-2 * np.log(1 - rng.random(len(z))))
        z = z + rng.normal(size=len(z)) / normal
    return escaped / particles


gap = 20e-9
aspect = H / gap
escape_bottom = slot_escape(aspect)
escape_traced = traced_escape(aspect)
assert abs(escape_bottom - escape_traced) < 0.005  # about five sampling errors
nodes, weights = np.polynomial.legendre.leggauss(20)
gap_factor = sum(w / 2 / slot_escape(aspect * (q + 1) / 2)
                 for q, w in zip(nodes, weights))

# Concave half-cylinder: surface created per volume of ice removed.
surface_energy = 0.10  # J/m^2, rough
radius = gap / 2
angles = np.linspace(0, np.pi, 2001)


def arc_and_void(r):
    px, py = r * np.cos(angles), r * np.sin(angles)
    arc = np.sum(np.hypot(np.diff(px), np.diff(py)))
    void = np.sum(px[:-1] * py[1:] - px[1:] * py[:-1]) / 2
    return arc, void


arc_1, void_1 = arc_and_void(radius * 0.999)
arc_2, void_2 = arc_and_void(radius * 1.001)
assert abs((arc_2-arc_1) / (void_2-void_1) * radius - 1) < 1e-4
curvature_factor = np.exp(-surface_energy * m / (rho * radius * k * T))

# Well-mixed chamber, initially empty, at room temperature.
area = np.pi * 0.150**2
T_gas, volume, pump = 293.15, 0.050, 0.100
wall_speed = np.sqrt(k * T_gas / (2 * np.pi * m))
capture = area * wall_speed
G = capture / pump
tau = volume / (capture + pump)
t_pump = t_min * (1 + G) - volume / pump + tau
total_molecules = area * rho * H / m


def chamber_rates(time, state):
    gas, removed = state
    net = 1 / t_min - gas * capture / volume
    return [net - gas * pump / volume, net]


def all_removed(time, state):
    return state[1] - 1


all_removed.terminal = True
chamber = solve_ivp(chamber_rates, (0, 5 * t_pump), [0, 0], method="BDF",
                    events=all_removed, rtol=1e-9, atol=1e-11)
t_chamber = chamber.t_events[0][0]
assert abs(t_chamber / t_pump - 1) < 1e-3
chamber_pressure = area * J * k * T_gas / (capture + pump)
gas_load = total_molecules * k * T_gas

print(f"Ice thickness: {H*1e9:.0f} nm")
print(f"Ice temperature: {T:.2f} K")
print(f"Ice density (rough): {rho:.0f} kg/m^3")
print(f"Latent heat (rough): {latent/1e6:.2f} MJ/kg")
print(f"Triple point: {T_triple:.2f} K, {p_triple:.1f} Pa")
print(f"Molecular mass: {m:.4e} kg")
print(f"Saturation pressure: {p_s:.2f} Pa = {p_s/const.torr:.4f} Torr")
print(f"Pressure from full slope equation: {p_full:.2f} Pa")
print(f"Molecular flux: {J:.3e} 1/(m^2 s)")
print(f"Mass flux: {m*J:.5f} kg/(m^2 s)")
print(f"Recession speed: {speed*1e6:.2f} um/s")
print(f"MINIMUM TIME: {t_min*1e3:.2f} ms = {t_min:.5f} s")
print(f"Time by independent route: {t_independent*1e3:.2f} ms")
for celsius in (-60, -50, -30, -20):
    other = minimum_time(const.zero_Celsius + celsius)
    print(f"Minimum time at {celsius} C: {other*1e3:.2f} ms")
print(f"Flux sensitivity: {100*sensitivity:.2f} percent/K")
print(f"Silicon thickness: {d_si*1e6:.0f} um")
print(f"Silicon density, heat capacity: {rho_si:.0f} kg/m^3, {c_si:.0f} J/(kg K)")
print(f"Silicon conductivity: {K_si:.0f} W/(m K)")
print(f"Latent heat flux: {heat_flux/1e3:.2f} kW/m^2")
print(f"Heat to remove all ice: {ice_heat:.1f} J/m^2")
print(f"Wafer heat capacity: {wafer_capacity:.1f} J/(m^2 K)")
print(f"Mean surface cooling, estimate: {mean_drop:.3f} K")
print(f"Final surface cooling, simulation: {final_drop:.3f} K")
print(f"Cooling delay, estimate: {100*delay_estimate:.2f} percent")
print(f"Cooling delay, simulation: {100*delay_cooling:.2f} percent")
print(f"Time with wafer cooling: {t_cooling*1e3:.2f} ms")
print(f"Temperature drop across ice: {ice_drop*1e3:.2f} mK")
print(f"Room radiation, black surfaces: {radiation:.0f} W/m^2")
print(f"Vapour mean free path (rough): {free_path*1e3:.2f} mm")
print(f"Net flux fraction, monatomic balance: {fraction_mono:.3f}")
print(f"Net flux fraction, monatomic simulation: {fraction_simulated:.3f}")
print(f"Net flux fraction, water balance: {fraction_water:.3f}")
print(f"Time with vapour collisions: {t_min/fraction_water*1e3:.2f} ms")
print(f"Gap width: {gap*1e9:.0f} nm; depth/width: {aspect:.1f}")
print(f"Escape probability from gap bottom: {escape_bottom:.4f}")
print(f"Escape probability by ray tracing: {escape_traced:.4f}")
print(f"Gap time factor: {gap_factor:.3f}")
print(f"Time for ice in gap: {gap_factor*t_min*1e3:.2f} ms")
print(f"Ice surface energy (rough): {surface_energy:.2f} J/m^2")
print(f"Concave radius: {radius*1e9:.0f} nm")
print(f"Concave pressure factor: {curvature_factor:.3f}")
print(f"Wafer area: {area:.5f} m^2")
print(f"Chamber volume: {volume*1e3:.0f} L; gas: {T_gas:.2f} K")
print(f"Pump speed: {pump*1e3:.0f} L/s")
print(f"Wafer capture speed: {capture*1e3:.0f} L/s; ratio G: {G:.1f}")
print(f"Total gas load at room temperature: {gas_load:.3f} Pa m^3")
print(f"Steady chamber pressure: {chamber_pressure:.2f} Pa")
print(f"Chamber filling time constant: {tau*1e3:.2f} ms")
print(f"Pump-limited time, formula: {t_pump:.3f} s")
print(f"Pump-limited time, simulation: {t_chamber:.3f} s")
print(f"Pump-limited time / minimum time: {t_chamber/t_min:.1f}")
print("all tests passed")
```

It prints:

```
Ice thickness: 200 nm
Ice temperature: 233.15 K
Ice density (rough): 920 kg/m^3
Latent heat (rough): 2.84 MJ/kg
Triple point: 273.16 K, 611.7 Pa
Molecular mass: 2.9915e-26 kg
Saturation pressure: 12.81 Pa = 0.0961 Torr
Pressure from full slope equation: 12.78 Pa
Molecular flux: 5.209e+23 1/(m^2 s)
Mass flux: 0.01558 kg/(m^2 s)
Recession speed: 16.94 um/s
MINIMUM TIME: 11.81 ms = 0.01181 s
Time by independent route: 11.84 ms
Minimum time at -60 C: 134.34 ms
Minimum time at -50 C: 37.70 ms
Minimum time at -30 C: 4.07 ms
Minimum time at -20 C: 1.53 ms
Flux sensitivity: 11.11 percent/K
Silicon thickness: 775 um
Silicon density, heat capacity: 2330 kg/m^3, 640 J/(kg K)
Silicon conductivity: 190 W/(m K)
Latent heat flux: 44.26 kW/m^2
Heat to remove all ice: 522.6 J/m^2
Wafer heat capacity: 1155.7 J/(m^2 K)
Mean surface cooling, estimate: 0.286 K
Final surface cooling, simulation: 0.507 K
Cooling delay, estimate: 3.18 percent
Cooling delay, simulation: 3.18 percent
Time with wafer cooling: 12.18 ms
Temperature drop across ice: 3.40 mK
Room radiation, black surfaces: 251 W/m^2
Vapour mean free path (rough): 0.27 mm
Net flux fraction, monatomic balance: 0.816
Net flux fraction, monatomic simulation: 0.843
Net flux fraction, water balance: 0.781
Time with vapour collisions: 15.12 ms
Gap width: 20 nm; depth/width: 10.0
Escape probability from gap bottom: 0.2406
Escape probability by ray tracing: 0.2400
Gap time factor: 2.741
Time for ice in gap: 32.36 ms
Ice surface energy (rough): 0.10 J/m^2
Concave radius: 10 nm
Concave pressure factor: 0.904
Wafer area: 0.07069 m^2
Chamber volume: 50 L; gas: 293.15 K
Pump speed: 100 L/s
Wafer capture speed: 10373 L/s; ratio G: 103.7
Total gas load at room temperature: 1.760 Pa m^3
Steady chamber pressure: 14.23 Pa
Chamber filling time constant: 4.77 ms
Pump-limited time, formula: 0.741 s
Pump-limited time, simulation: 0.741 s
Pump-limited time / minimum time: 62.8
all tests passed
```
